# Apparent Activation Energy of Etching by a Sparse, Equilibrated Adsorbate

An etch model often writes the removal rate as an incident flux times an Arrhenius factor, and one must decide which energy goes into that factor. Suppose the barrier for reaction of an adsorbed molecule is 0.25 eV. Used directly at constant flux, it predicts that heating the wafer from 300 K to 340 K raises the rate about threefold. If the molecule is bound by 0.35 eV and usually desorbs before it reacts, the model below gives a fall from 13.8 to 9.0 nm/min instead. In this case, the decision whether to heat or cool the wafer depends on subtracting the heat of adsorption.

## Setting and assumptions

A surface at temperature \(T\) has \(n_s\) equivalent adsorption sites per unit area, a fraction \(\theta\) of them occupied. Reactant molecules arrive with flux \(\Gamma\), held fixed while \(T\) changes. They adsorb without dissociating, on empty sites only. With \(\beta=1/(k_BT)\), the sticking probability on an empty site and the frequencies of desorption and reaction are

\[
s=s_0e^{-\beta E_a},\qquad k_d=\nu_de^{-\beta E_d},\qquad k_r=\nu_re^{-\beta E_r}.
\]

The prefactors and energies are constants. Reaction consumes the adsorbed molecule and frees its site; products leave at once. Adsorbed molecules do not interact. Define the arrival frequency per empty site and the heat parameter

\[
a=\frac{s\Gamma}{n_s},\qquad Q=E_d-E_a .
\]

Binding corresponds to \(Q>0\). Let \(R\) be the number of reaction events per unit area and time. The apparent activation energy is

\[
E_{\rm app}=-\left(\frac{\partial\ln R}{\partial\beta}\right)_{\Gamma}.
\]

Since \(d\beta=-dT/(k_BT^2)\), a positive \(E_{\rm app}\) means that the rate rises on heating. A constant number of reactant molecules per removed formula unit changes \(R\) into an etch rate without changing this derivative.

**Theorem.** In the steady state of this model, as \(a/k_d\to0\) and \(k_r/k_d\to0\) at given temperature and energies,

\[
E_{\rm app}\to E_r-Q .
\]

The first condition makes the coverage low. The second keeps adsorption and desorption nearly in equilibrium. Low coverage alone does not suffice. The phrase "adsorption-limited" fits this result only if it means limited by the adsorbed population; if the rate of adsorption itself is the bottleneck, a different energy appears, as shown below.

## Two lemmas and the proof

**Lemma 1 (coverage).** The steady coverage is \(\theta=a/(a+k_d+k_r)\).

*Proof.* Arrival on empty sites adds molecules; desorption and reaction remove them:

\[
\frac{d\theta}{dt}=a(1-\theta)-(k_d+k_r)\theta
=a-(a+k_d+k_r)\theta .
\]

Setting the derivative to zero gives the result. A departure from this value decays at the rate \(a+k_d+k_r>0\), so the steady state is unique and stable. ∎

The reaction rate is therefore

\[
R=n_sk_r\theta=\frac{n_sk_ra}{D},\qquad D=a+k_d+k_r .
\]

Introduce \(\varphi_d=k_d/D\) and \(\varphi_r=k_r/D\). Together with \(\theta=a/D\), they satisfy \(\theta+\varphi_d+\varphi_r=1\).

**Lemma 2 (weighted energies).** For any values of the three frequencies in this model,

\[
E_{\rm app}=\varphi_d(E_r-Q)+\theta E_r+\varphi_rE_a .
\]

*Proof.* Take the logarithm, \(\ln R=\ln n_s+\ln k_r+\ln a-\ln D\). At fixed flux, \(-\partial\ln k_r/\partial\beta=E_r\) and \(-\partial\ln a/\partial\beta=E_a\). Each term of \(D\) is a constant times an exponential, so

\[
\frac{\partial\ln D}{\partial\beta}
=-\frac{aE_a+k_dE_d+k_rE_r}{D}
=-(\theta E_a+\varphi_dE_d+\varphi_rE_r).
\]

Because \(-\ln D\) enters \(\ln R\), its contribution to \(E_{\rm app}\) is \(+\partial\ln D/\partial\beta\). Hence

\[
E_{\rm app}=E_r(1-\varphi_r)+E_a(1-\theta)-\varphi_dE_d .
\]

Use \(1-\varphi_r=\theta+\varphi_d\), \(1-\theta=\varphi_d+\varphi_r\) and \(E_d=Q+E_a\):

\[
E_{\rm app}=(\theta+\varphi_d)E_r+(\varphi_d+\varphi_r)E_a-\varphi_d(Q+E_a).
\]

The two terms \(\varphi_dE_a\) cancel, which leaves the stated formula. ∎

*Proof of the theorem.* Subtract \(E_r-Q\), multiplied by \(1=\theta+\varphi_d+\varphi_r\), from Lemma 2:

\[
\begin{aligned}
E_{\rm app}-(E_r-Q)
&=\theta[E_r-(E_r-Q)]+\varphi_r[E_a-(E_r-Q)]\\
&=\theta Q+\varphi_r(E_d-E_r).
\end{aligned}
\]

The last step uses \(E_a+Q=E_d\). Since \(\theta<a/k_d\) and \(\varphi_r<k_r/k_d\), both terms vanish in the stated limit. ∎

The same limit gives the rate itself. With \(D\approx k_d\),

\[
R\approx n_s\frac{ak_r}{k_d}
=s_0\Gamma\frac{\nu_r}{\nu_d}e^{-\beta(E_r-Q)} .
\]

Heating speeds up the reaction of each adsorbed molecule but lowers the number present. If \(Q>E_r\), the loss of population wins and the rate falls.

## Where the law gives way to another

**Saturated surface.** If \(a\gg k_d,k_r\), then \(\theta\to1\) and \(E_{\rm app}\to E_r\). The population can no longer respond appreciably to temperature, so the barrier of the surface reaction is seen alone.

**Supply limit.** If \(k_r\gg a,k_d\), then \(\varphi_r\to1\), the coverage is again low, and

\[
R\to n_sa=s\Gamma,\qquad E_{\rm app}\to E_a .
\]

Nearly every molecule that sticks reacts. Neither its barrier to reaction nor its binding energy then controls the rate.

This limit restricts negative apparent energies. The equilibrium condition reads

\[
\frac{k_r}{k_d}=\frac{\nu_r}{\nu_d}e^{\beta(E_d-E_r)}\ll1 .
\]

For \(E_a\ge0\) and \(E_r<Q\), we have \(E_d\ge Q>E_r\), so the exponential exceeds one. The condition then requires \(\nu_r\) to be well below \(\nu_d\). With equal prefactors, reaction would be faster than desorption and the law would not apply.

**Reaction of several molecules.** Suppose the rate is instead \(R=n_sk_r\theta^n\), while desorption still dominates the loss of adsorbate. At low coverage \(\theta\approx a/k_d\), and

\[
E_{\rm app}\approx E_r+n(E_a-E_d)=E_r-nQ .
\]

The heat is subtracted once for each adsorbed molecule whose presence the rate requires. This number can differ from the number consumed in the overall chemical equation.

## A rate maximum

**Proposition.** Let \(E_a=0\), \(0<E_r<Q\), and \(\nu_d(Q-E_r)>aE_r\). At fixed flux the model has one rate maximum, at

\[
T_*=\frac{Q}{k_B\ln\!\left[\dfrac{\nu_d(Q-E_r)}{aE_r}\right]} .
\]

*Proof.* With \(E_a=0\), \(a\) is independent of temperature. Lemma 2 becomes

\[
E_{\rm app}=\frac{aE_r-k_d(Q-E_r)}{D}.
\]

The denominator is positive. As temperature rises, \(k_d\) increases steadily from zero towards \(\nu_d\), so the numerator changes sign once, from positive to negative. The rate first rises and then falls. At the maximum,

\[
\nu_de^{-Q/(k_BT_*)}=\frac{aE_r}{Q-E_r},
\]

and taking the logarithm gives \(T_*\). ∎

The reaction prefactor \(\nu_r\) affects the height of the maximum but not its temperature. This follows because the reaction term in Lemma 2 is multiplied by \(E_a=0\).

## The thermodynamic meaning of \(Q\)

The isosteric heat \(q_{\rm st}\) is the heat released per molecule adsorbed at fixed coverage. For an ideal gas in equilibrium with an adsorbate of negligible volume, the Clausius–Clapeyron relation gives

\[
q_{\rm st}=k_BT^2\left(\frac{\partial\ln P}{\partial T}\right)_\theta
=-\left(\frac{\partial\ln P}{\partial\beta}\right)_\theta .
\]

**Lemma 3.** If gas and surface share the temperature \(T\), and \(s\) and \(k_d\) are the rates that hold in that equilibrium, then \(q_{\rm st}=Q+k_BT/2\).

*Proof.* Kinetic theory gives \(\Gamma=P/\sqrt{2\pi mk_BT}\) for molecules of mass \(m\). Without reaction, \(s\Gamma(1-\theta)=n_sk_d\theta\), hence

\[
P=\frac{\theta}{1-\theta}\,\frac{n_sk_d}{s}\sqrt{2\pi mk_BT}.
\]

Apply \(-\partial/\partial\beta\) to \(\ln P\) at fixed \(\theta\). The factors \(k_d\) and \(1/s\) contribute \(E_d\) and \(-E_a\). The square root varies as \(\beta^{-1/2}\) and contributes \(1/(2\beta)=k_BT/2\). ∎

Thus the limiting energy at fixed flux is \(E_r-q_{\rm st}+k_BT/2\). If pressure is fixed and the gas has the surface temperature, the flux varies as \(\beta^{1/2}\). This adds \(-k_BT/2\) at low coverage, so the limiting energy becomes \(E_r-q_{\rm st}\). If the gas and surface temperatures differ, the sticking law under etching may differ from the equilibrium one; \(Q\) then remains a kinetic parameter and need not equal a calorimetric heat within \(k_BT/2\).

A classical harmonic well of depth 0.35 eV at 320 K tests the lemma with prefactors that depend on temperature. Partition functions of the gas and the well give \(q_{\rm st}=0.3362\) eV. The one-way flux out of the well gives a local desorption energy of 0.3224 eV. With \(s=1\), the difference, 0.0138 eV, is \(k_BT/2\) for \(k_BT=0.02758\) eV. Well depth, desorption energy and heat of adsorption thus differ by amounts of order \(k_BT\). These values are for a structureless particle. For a molecule such as HF, whose free rotation turns into libration on the surface, the same well depth gives \(q_{\rm st}\) of about 0.31 eV for libration quanta of 0.01 eV and 0.29 eV for quanta of 0.06 eV.

## Worked example: oxide removal by HF

Take ion-free removal of silicon dioxide by HF made in a remote plasma. The parameters are \(Q=0.35\) eV, \(E_r=0.25\) eV, \(E_a=0\), \(s_0=1\), \(\nu_d=10^{13}\) s\(^{-1}\), \(\nu_r=10^6\) s\(^{-1}\) and \(n_s=10^{15}\) cm\(^{-2}\). An HF pressure of 1 Torr at 320 K sets \(\Gamma=4.39\times10^{20}\) cm\(^{-2}\) s\(^{-1}\). This flux is held fixed as the wafer temperature varies. At 320 K,

\[
a=\frac{4.39\times10^{20}}{10^{15}}=4.39\times10^5\ {\rm s^{-1}},
\]

\[
k_d=3.07\times10^7\ {\rm s^{-1}},\qquad k_r=116\ {\rm s^{-1}}.
\]

The weights are \(\theta=0.0141\), \(\varphi_d=0.9859\) and \(\varphi_r=3.7\times10^{-6}\). Both conditions of the theorem hold well, and Lemma 2 gives

\[
E_{\rm app}=0.9859(-0.100)+0.0141(0.25)=-0.095\ {\rm eV},
\]

or \(-9.2\) kJ/mol. The limiting law gives \(-0.100\) eV, or \(-9.6\) kJ/mol. The difference is the coverage term \(\theta Q=0.005\) eV; reaction drain is negligible.

The overall reaction \({\rm SiO_2+4HF\to SiF_4+2H_2O}\) consumes four HF molecules per oxide unit. The model lumps its steps into one first-order frequency. With \(2.205\times10^{22}\) oxide units per cm\(^3\), the etch rate is

\[
\frac{10^{15}(115.52)(0.01408)}{4(2.205\times10^{22})}
\times10^7\times60=11.1\ {\rm nm/min}.
\]

The factors \(10^7\) and 60 convert cm/s to nm/min. The limiting rate law gives 11.2 nm/min, about 1.4% above the full model.

Between 300 K and 340 K the local energy changes from \(-0.089\) to \(-0.098\) eV, because coverage falls from 0.032 to 0.007. A straight Arrhenius fit over this window gives \(-0.094\) eV, an average that hides this curvature. Reducing the flux tenfold at 320 K reduces the deviation from \(E_r-Q\) by a factor 9.87, close to the tenfold reduction expected when coverage is proportional to flux.

The other limits were tested by changing one condition at a time. A flux \(10^4\) times larger gives 0.248 eV, near \(E_r\); this is a formal limit, since the matching pressure exceeds the vapour pressure of HF at 320 K. At the original flux, raising \(\nu_r\) to \(10^{13}\) s\(^{-1}\) gives a coverage of only \(3.7\times10^{-4}\), yet \(E_{\rm app}=-0.0025\) eV, near \(E_a=0\) and far from \(-0.100\) eV. Adding a sticking barrier of 0.05 eV at fixed \(Q\) then gives 0.049 eV. This is the case in which low coverage alone would mislead.

For a two-molecule reaction at one hundredth of the flux, the computed energy is \(-0.450\) eV, in agreement with \(E_r-2Q\).

The maximum rate lies at 253 K by direct search and by the proposition. There \(\theta=0.286\) and the rate is 20.8 nm/min. Cooling below this temperature slows etching in the model, although the 320 K slope alone would suggest further gain.

## What the example leaves out

The following shifts are evaluated separately at 320 K and are relative to \(-0.095\) eV. They should not be added as if independent.

Fixed pressure with gas at the wafer temperature shifts the energy by \(-0.014\) eV. This is the more suitable condition near the wafer here, since the estimated mean free path of 47 μm is much shorter than the assumed 2 cm gas gap. A desorption prefactor proportional to \(1/T\), as in the harmonic well, gives \(+0.027\) eV if 0.35 eV is read as the well depth.

Attraction between adsorbed molecules can be less harmless than the low coverage suggests. In a mean-field model, let the desorption energy rise by \(w\theta\), with \(w=0.10\) eV, while the reaction barrier \(E_r\) stays unchanged. For negligible reaction drain, the balance is

\[
\ln\frac{\theta}{1-\theta}=\ln\frac{a}{k_d}+\beta w\theta .
\]

Differentiation with respect to \(\beta\), with \(E_a=0\), gives

\[
\frac{\partial\ln\theta}{\partial\beta}
=\frac{(1-\theta)(Q+w\theta)}{1-\beta w\theta(1-\theta)} .
\]

To first order in \(w\) and at low coverage, the energy shifts by \(-w\theta(1+\beta Q)\). In the factor \(1+\beta Q=13.7\), the 1 is the direct increase in desorption energy. The larger part, \(\beta Q\), arises because cooling raises the coverage, which strengthens binding and so raises the coverage further. The estimate is \(-0.019\) eV; the full mean-field calculation gives \(-0.021\) eV. The size depends on the treatment: a square lattice gas with the same total attraction, 0.025 eV per neighbour, gives \(-0.035\) eV. It also depends on keeping \(E_r\) fixed. If the attraction raises the reaction barrier as much as the desorption energy, the two effects nearly cancel and the shift is only about \(+0.001\) eV. Attraction of this size also displaces the rate maximum. At 253 K the mean-field balance gives a coverage of 0.97 instead of 0.286, and the maximum moves to about 272 K. The proposition above, which assumes independent molecules, does not apply. Between about 273.7 and 274.3 K the mean-field balance even has three solutions, but this comes from the approximation. Its critical temperature \(w/(4k_B)=290\) K lies far above the 165 K of the square lattice gas, whose coverage passes smoothly through this range and whose rate maximum lies near 269 K.

If one tenth of the events need a second adsorbed molecule, with the same \(E_r\), the shift is \(-0.035\) eV. Tunnelling through a barrier with an assumed 500 cm\(^{-1}\) mode, in Wigner's leading correction, gives \(-0.010\) eV if \(E_r\) is a classical barrier; since \(\beta\hbar\omega=2.2\) is not small, the full factor for a parabolic barrier gives \(-0.013\) eV. Gas depletion across the gap is of order 0.1% and shifts the energy by only about \(10^{-4}\) eV.

Pressures of order 1 Torr and wafers near room temperature are reasonable for downstream oxide removal. The binding energy and barrier are rough model choices, and \(\nu_r\) is far below a typical molecular attempt frequency. It is chosen to set the etch-rate scale and is not derived from a reaction mechanism; the 11 nm/min is therefore not a prediction from first principles. On real oxide near room temperature, etching by HF depends strongly on water or other co-adsorbed molecules and on surface hydroxyl groups. Independent first-order events are therefore the assumption most open to doubt, and the example illustrates the law without establishing the cause of a measured temperature trend. The pair-reaction estimate shows that even a one-tenth share moves the energy by about a third of its magnitude. For these parameters, "about \(-0.1\) eV" is as much precision as the model deserves. In this model, cooling speeds etching with nearly the full slope \(E_r-Q\) only while the adsorbate remains sparse and desorption outruns reaction. It also requires \(Q>E_r\) and products that still leave the surface.

The numerical output below gives the main values used here.

## Numbers as computed

```
HF pressure 1.0 Torr; reference T 320 K
kT at reference 0.02758 eV
Q 0.35 eV; E_r 0.25 eV; E_a 0.00 eV
nu_d 1.0e+13 1/s; nu_r 1.0e+06 1/s
site density 1.0e+15 1/cm2; sticking s0 = 1
oxide density 2.2 g/cm3 = 2.205e+22 SiO2/cm3
HF consumed per SiO2: 4
incident flux 4.390e+20 1/(cm2 s)
arrival frequency a 4.390e+05 1/s
desorption k_d 3.074e+07 1/s; reaction k_r 115.52 1/s
weights: theta 0.01408, phi_d 0.98592, phi_r 3.70e-06
T 300 K: coverage 0.0322, etch rate 13.83 nm/min, E_app -0.0887 eV
T 320 K: coverage 0.0141, etch rate 11.06 nm/min, E_app -0.0951 eV
T 340 K: coverage 0.0067, etch rate 9.01 nm/min, E_app -0.0976 eV
limiting-law etch rate at 320 K 11.22 nm/min
limiting E_r - Q -0.100 eV = -9.65 kJ/mol
local E_app at 320 K -0.0951 eV = -9.17 kJ/mol
error terms: coverage 0.00493 eV, drain 3.70e-07 eV
Arrhenius fit 300-340 K -0.0945 eV
E_app at flux/10 -0.09950 eV; error ratio 9.87
saturated surface (flux x 1e4) E_app 0.2476 eV
equal prefactors: coverage 3.70e-04, E_app -0.0025 eV
same with E_a = 0.05 eV: E_app 0.0494 eV
two-molecule reaction, flux/100: E_app -0.4499 eV
rate maximum: search 253.45 K, formula 253.45 K
at maximum: coverage 0.2857, etch rate 20.77 nm/min
random histories E_app 0.0566 eV, formula 0.0583 eV
harmonic well: depth 0.35 eV, quantum 0.010 eV
isosteric heat 0.33621 eV; escape energy 0.32242 eV
detailed-balance ratio 1.00000000
shift, fixed pressure with gas at surface T -0.0136 eV
shift, desorption prefactor as 1/T 0.0272 eV
shift, attraction 0.10 eV -0.0206 eV
shift, pair share 0.10 of rate -0.0345 eV
tunnelling mode 500 1/cm: factor 1.211, shift -0.0096 eV
gas gap 2.0 cm; mean free path 46.9 um
gas depletion 1.19e-03; shift 1.13e-04 eV
```
